\section*{Phonon thermometry with slow electrons: the missing kinematic factor}

\textbf{Model.} An MgO cube, in equilibrium at temperature $T$, has three degenerate surface phonons of assumed energy $\hbar\omega=$ 70 meV. They are treated as orthogonal point dipoles. Electrons of energy $E_i=$ 2 eV and wavevector $\mathbf k_i$ arrive along the axis of a circular aperture of half-angle $\alpha=$ 0.02 rad. Each exchanges at most one phonon. Both peaks are free of background and detected with equal efficiency, and their counts are independent and Poisson distributed. The made-up readings are $N_L=$ 1000000 (loss) and $N_G=$ 69900 (gain). A stage thermometer in equilibrium with the cube reads 300 K.

\subsection*{Wrong attempt (do not use)}

With $\mathbf q=\mathbf k_i-\mathbf k_f$ and $\omega>0$ for loss, detailed balance reads
\begin{equation}
S(-\mathbf q,-\omega)=e^{-\hbar\omega/k_BT}S(\mathbf q,\omega).
\label{eq:db}
\end{equation}
The attempt equates the count ratio with the ratio of structure factors:
\begin{equation}
\frac{N_G}{N_L}=\frac{n}{n+1}=e^{-\hbar\omega/k_BT},\qquad n=\frac{1}{e^{\hbar\omega/k_BT}-1}.
\label{eq:wrong}
\end{equation}
This gives $T_{\mathrm{wrong}}=$ 305.3 K.

\subsection*{Symptom}

The result lies 5.3 K above the thermometer reading, more than ten times its counting error of 0.45 K.

\subsection*{Faulty line}

The first equality in \eqref{eq:wrong} is false here. Equation \eqref{eq:db} compares opposite $\mathbf q$ of equal length, whereas a fixed aperture collects different ranges of $|\mathbf q|$ for gain and loss. The factor $k_f/k_i$ also differs between the peaks.

\subsection*{Mended derivation}

Energy conservation gives
\begin{equation}
k_G=k_i\sqrt{1+\hbar\omega/E_i},\qquad k_L=k_i\sqrt{1-\hbar\omega/E_i}.
\end{equation}
In the first Born approximation without exchange, the Coulomb interaction gives
\begin{equation}
\frac{d\sigma}{d\Omega}\propto\frac{k_f}{k_i}\,\frac{S}{q^4},
\end{equation}
where $S$ is the charge-density structure factor integrated over the peak. Summed over the three dipoles, $S\propto q^2(n+1)$ for loss and $S\propto q^2n$ for gain. With $q^2=k_i^2+k_f^2-2k_ik_f\cos\theta$, the aperture integral is
\begin{equation}
\frac{k_f}{k_i}\int_0^\alpha\frac{2\pi\sin\theta\,d\theta}{q^2}=\frac{\pi}{k_i^2}\Lambda_f,\qquad
\Lambda_f=\ln\!\left[1+\frac{2k_ik_f(1-\cos\alpha)}{(k_i-k_f)^2}\right].
\end{equation}
Hence
\begin{equation}
\frac{N_G}{N_L}=\frac{\Lambda_G}{\Lambda_L}e^{-\hbar\omega/k_BT},\qquad
T=\frac{\hbar\omega}{k_B\ln\!\left(\dfrac{\Lambda_GN_L}{\Lambda_LN_G}\right)}.
\label{eq:right}
\end{equation}
Since $|k_i-k_f|=k_i^2(\hbar\omega/E_i)/(k_i+k_f)$ and $k_G>k_L$, the gain peak has the smaller denominator and the larger numerator in $\Lambda_f$. Thus $\Lambda_G>\Lambda_L$, and omitting their ratio makes the cube appear too hot.

For known $\hbar\omega$, $E_i$ and $\alpha$, linear propagation of the Poisson errors through \eqref{eq:right} gives
\begin{equation}
\frac{\sigma_T}{T}=\frac{k_BT}{\hbar\omega}\sqrt{\frac1{N_G}+\frac1{N_L}}.
\end{equation}

\subsection*{Size of the error}

Here $\Lambda_G/\Lambda_L=$ 1.049, and \eqref{eq:right} yields $T=$ 300.0 K with $\sigma_T=$ 0.43 K. This agrees with the thermometer within one $\sigma_T$. For the same counts,
\begin{equation}
\frac1{T_{\mathrm{wrong}}}=\frac1T-\frac{k_B}{\hbar\omega}\ln\frac{\Lambda_G}{\Lambda_L},
\end{equation}
so in this model the slip raises the inferred temperature by 5.4 K.